# Meta-GGA radial equation and pseudization conditions for PAW and ultrasoft generators: a numerical check

```python
# Meta-GGA radial equation, atomic units inside, eV and angstrom printed.
# tau = (1/2) sum f|grad psi|^2, A = 1+v_tau = 1/mass, g = 2 e_sigma n', u = rR,
#   -(A u')'/2 + [A l(l+1)/2r^2 + A'/2r + v] u = eps u,  v = -Z/r+v_H+e_n-g'-2g/r,
# flux form P=u, Q=A(u'-u/r)/2.  Small r: u=r^(l+1)(1+c1 r),
#   c1=-(2 Zeff + l a1)/(2(l+1)a0), A=a0+a1 r, Zeff=Z+2g(0).
# Projector chi=(eps-H~)u~: a jump [A] at rc gives a delta, a jump [A'] a step,
# a linear term in A~ a wrong power at r=0, A~<0 an unbounded spectrum.
import numpy as np, sympy as sp
from numpy.polynomial import Polynomial as Poly
from scipy.interpolate import BSpline
from scipy.linalg import eigh, eigh_tridiagonal, cho_factor, cho_solve
from scipy.sparse import csr_matrix
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import roots_legendre
from scipy.constants import physical_constants as pc, alpha
from pyscf import gto, dft
from pyscf.scf import hf
from pyscf.dft import libxc
hf.MUTE_CHKFILE = True
HA = pc['Hartree energy in eV'][0]; BOHR = pc['Bohr radius'][0]*1e10; cl = 1/alpha
XC = 'MGGA_X_R2SCAN,MGGA_C_R2SCAN'

# symbolic: Cartesian operator against radial forms; series against c1
x, y, z, s = sp.symbols('x y z s', positive=True)
As = 1+sp.Rational(3, 10)*sp.exp(-s)*(1+s**2); Rs = sp.exp(-s)*(1+s/2); us = s*Rs
rho = sp.sqrt(x*x+y*y+z*z); pt = {x: sp.Rational(3, 10), y: sp.Rational(1, 2), z: sp.Rational(7, 10)}
s0 = rho.subs(pt); worst = 0
for l, Sl in ((0, sp.Integer(1)), (1, z), (2, x*y)):
    psi = Rs.subs(s, rho)*Sl/rho**l
    cart = -sum(sp.diff(As.subs(s, rho)*sp.diff(psi, q), q) for q in (x, y, z))/2
    ref = (cart*rho**(l+1)/Sl).subs(pt).evalf(25)
    fu = -sp.diff(As*sp.diff(us, s), s)/2+(As*l*(l+1)/(2*s**2)+sp.diff(As, s)/(2*s))*us
    S = sp.sqrt(As); wv = S*us
    fw = S/2*(-sp.diff(wv, s, 2)+(l*(l+1)/s**2+(sp.diff(S, s, 2)+2*sp.diff(S, s)/s)/S)*wv)
    worst = max(worst, abs(fu.subs(s, s0).evalf(25)-ref), abs(fw.subs(s, s0).evalf(25)-ref))
assert worst < 1e-18
a0s, a1s, Zs, cs, es = sp.symbols('a0 a1 Z c e')
for l in range(4):
    R_ = s**l*(1+cs*s); A_ = a0s+a1s*s
    ex = sp.expand(-sp.diff(s**2*A_*sp.diff(R_, s), s)/2+A_*l*(l+1)*R_/2-(Zs*s+es*s**2)*R_)
    assert ex.coeff(s, l) == 0
    assert sp.simplify(sp.solve(ex.coeff(s, l+1), cs)[0]+(2*Zs+l*a1s)/(2*(l+1)*a0s)) == 0
c1f = lambda l, Ze, a0, a1: -(2*Ze+l*a1)/(2*(l+1)*a0)

# B-spline Galerkin for R(r), weak form of the energy, no cusp imposed.
# Fine knots at the nucleus: derivatives are read at r=0, where the r^2 weight is weakest.
k = 7; br = 0.15*(np.exp(0.035*np.arange(151))-1); t = np.r_[[0.]*k, br, [br[-1]]*k]; nb = len(t)-k-1
gx, gw = roots_legendre(12); hh = np.diff(br)[:, None]/2
r = (br[:-1, None]+hh*(gx+1)).ravel(); w = (hh*gw).ravel()
bas = BSpline(t, np.eye(nb), k); B = csr_matrix(bas(r)); Bp = csr_matrix(bas(r, 1))
gram = lambda U, wt, V: (U.T@V.multiply(wt[:, None]).tocsr()).toarray()
Sm = gram(B, w*r*r, B); Kp = cho_factor(gram(Bp, w, Bp)[1:-1, 1:-1])
def mats(A, v, g):
    G = gram(B, w*r*r*g, Bp)
    return gram(Bp, w*r*r*A/2, Bp)+gram(B, w*r*r*v, B)+G+G.T, gram(B, w*A/2, B)
def solve(l, m, ns):
    F = (m[0]+l*(l+1)*m[1])[l:-1, l:-1]; S = Sm[l:-1, l:-1]; d = 1/np.sqrt(np.diag(S))
    F = F*d*d[:, None]; S = S*d*d[:, None]
    e, c = eigh(F, S, subset_by_index=[0, ns-1]); C = np.zeros((nb, ns))
    for i in range(ns):
        ci = np.linalg.solve(F-(e[i]-1e-7)*S, S@c[:, i]); ci /= np.sqrt(ci@S@ci)
        e[i] = ci@F@ci; C[l:-1, i] = d*ci
    return e, C
Z = 12; occ = np.array([2., 2, 2, 6]); ll = np.array([0, 0, 0, 1])   # 1s 2s 3s 2p
def dens(rr, R, dR, f):
    return (R*R@f/(4*np.pi), 2*R*dR@f/(4*np.pi), (dR*dR@f+(R*R@(f*ll*(ll+1)))/rr**2)/(8*np.pi))
def xc(n, dn, tau):
    ro = np.zeros((6, len(n))); ro[0] = n; ro[3] = dn; ro[4] = tau; ro[5] = tau
    e, vx = libxc.eval_xc(XC, ro, spin=0, deriv=1)[:2]
    return e, vx[0], vx[1], vx[3]
M = r < 16; N = len(r)
X = np.r_[(Z-1)*(1-1/(1+0.6*Z**(1/3)*r)**2)/r, np.zeros(2*N)]; hx, hr = [], []; W = None
for it in range(200):
    m = mats(1+X[2*N:], X[:N]-Z/r, X[N:2*N])
    e0, C0 = solve(0, m, 3); e1, C1 = solve(1, m, 1); C = np.c_[C0, C1]; eps = np.r_[e0, e1]
    n, dn, tau = dens(r, B@C, Bp@C, occ)
    cu = np.r_[0, cho_solve(Kp, (B.T@(w*4*np.pi*r*n))[1:-1]), 0]; vH = B@cu/r+Z/br[-1]
    ex_, en, esg, vt = xc(n[M], dn[M], tau[M])
    out = np.r_[vH, np.zeros(2*N)]
    out[:N][M] += en; out[N:2*N][M] = 2*esg*dn[M]; out[2*N:][M] = vt
    if W is None: W = np.tile(np.sqrt(w*(r*r+0.01)*n), 3)   # weight stays finite at the nucleus
    f = out-X; res = np.linalg.norm(W*f)
    if res < 1e-9: break
    hx = (hx+[X])[-8:]; hr = (hr+[f])[-8:]
    if len(hx) > 1:
        dX = np.array(hx[:-1])-X; dF = np.array(hr[:-1])-f
        th = np.linalg.lstsq((dF*W).T, -W*f, rcond=1e-10)[0]
        X = X+th@dX; f = f+th@dF
    X = X+0.4*f
assert res < 1e-7
w3 = 4*np.pi*w*r*r
Etot = w3@(tau+n*(vH/2-Z/r))+(w3*n)[M]@ex_
e_nomass = solve(0, mats(np.ones(N), out[:N]-Z/r, out[N:2*N]), 3)[0][2]
mol = gto.M(atom='Mg 0 0 0', verbose=0, basis={'Mg': [[0, [0.015*1.8**i, 1.]] for i in range(32)]
            + [[1, [0.03*1.8**i, 1.]] for i in range(20)]})
mf = dft.RKS(mol); mf.chkfile = None; mf.xc = XC; mf.grids.atom_grid = (300, 26); mf.grids.prune = None
Eg = mf.kernel()
assert mf.converged and abs(Eg-Etot) < 1e-3 and abs(mf.mo_energy[5]-eps[2]) < 2e-4
print(f"Mg r2SCAN E spline {Etot*HA:.3f} eV, Gaussian {Eg*HA:.3f} eV")
print("eps 1s 2s 3s 2p [eV]:", *(f"{e*HA:.4f}" for e in eps))
print(f"eps 3s Gaussian {mf.mo_energy[5]*HA:.4f} eV; with mass set to 1 {e_nomass*HA:.4f} eV")

orb = BSpline(t, C, k); Usp = BSpline(t, cu, k)
def raw(rr):
    n, dn, tau = dens(rr, orb(rr), orb(rr, 1), occ); _, en, esg, vt = xc(n, dn, tau)
    return n, dn, tau, en, esg, 1+vt, 2*esg*dn
def pots(rr):
    h = 3e-5*(rr+0.05); a, p, q = raw(rr), raw(rr+h), raw(rr-h)
    v = -Z/rr+Usp(rr)/rr+Z/br[-1]+a[3]-(p[6]-q[6])/(2*h)-2*a[6]/rr
    return a[5], (p[5]-q[5])/(2*h), v

# RK4 shooting on a logarithmic grid (arrays hold half steps)
def prop(Mx, h, y0):
    I = np.eye(2); M0, Mh, M1 = Mx[:-1:2], Mx[1::2], Mx[2::2]
    K2 = Mh@(I+h/2*M0); K3 = Mh@(I+h/2*K2); K4 = M1@(I+h*K3)
    p, q = y0; o = [(p, q)]
    for a, b, c, d in (I+h/6*(M0+2*K2+2*K3+K4)).reshape(-1, 4).tolist():
        p, q = a*p+b*q, c*p+d*q; o.append((p, q))
    return np.array(o)
def setup(gr, l, e, form):
    rr, A, dA, v, _ = gr; Wp = A*l*(l+1)/(2*rr*rr)+v-e; Mx = np.zeros((len(rr), 2, 2))
    kap = np.sqrt(max(2*Wp[-1]/A[-1], 1e-3))
    if form == 'PQ':
        Mx[:, 0, 0] = 1; Mx[:, 1, 1] = -1; Mx[:, 0, 1] = 2*rr/A; Mx[:, 1, 0] = rr*Wp
        return Mx, (rr[0]**(l+1), A[0]*l*rr[0]**l/2), (1., -A[-1]*(kap+1/rr[-1])/2)
    Mx[:, 0, 1] = rr/A; Mx[:, 1, 0] = 2*rr*Wp+(dA if form == 'u' else 0)
    return Mx, (rr[0]**(l+1), A[0]*(l+1)*rr[0]**l), (1., -A[-1]*kap)
def outward(gr, l, e, j):
    Mx, y0, _ = setup(gr, l, e, 'PQ'); return prop(Mx[:2*j+1], gr[4], y0)
def level(gr, l, e, de, j, form):
    def mis(E):
        Mx, y0, y1 = setup(gr, l, E, form)
        a = prop(Mx[:2*j+1], gr[4], y0)[-1]; b = prop(Mx[2*j:][::-1], -gr[4], y1)[-1]
        return (a[0]*b[1]-a[1]*b[0])/np.hypot(*a)/np.hypot(*b)
    return brentq(mis, e-de, e+de, xtol=1e-11)
rc = 1.10/BOHR; dx = 0.003; jc = int(np.log(rc/1e-7)/dx); je = jc+int(np.log(15/rc)/dx)
r2 = rc*np.exp((np.arange(2*je+1)-2*jc)*dx/2); A2, dA2, v2 = pots(r2); gr = (r2, A2, dA2, v2, dx)
for nm, l, e, j in (('3s', 0, eps[2], jc), ('2p', 1, eps[3], jc-int(np.log(rc)/dx))):
    ea, eb = level(gr, l, e, .01, j, 'PQ'), level(gr, l, e, .01, j, 'u')
    assert abs(ea-e) < 1e-5 and abs(eb-e) < 1e-5
    print(f"{nm} shooting: flux form {ea*HA:.4f} eV, u form {eb*HA:.4f} eV")
ed = level(gr, 0, eps[2], .06, jc, 'drop'); assert abs(ed-eps[2]) > 1e-4
print(f"3s with the A'/2r term dropped {ed*HA:.4f} eV")

# small r
o = np.array([1e-9]); f0 = [q[0] for q in raw(o)]; a0 = f0[5]; a1 = pots(o)[1][0]; Ze = Z+2*f0[6]
cS = orb(0., 1)[:3]/orb(0.)[:3]; cP = orb(0., 2)[3]/(2*orb(0., 1)[3])
devS, devP = abs(cS/c1f(0, Ze, a0, a1)-1), abs(cP/c1f(1, Ze, a0, a1)-1)
kn = -2*Z/(a0+8*f0[0]*f0[4])
print(f"v_tau(0) {a0-1:.6f}, a1 {a1/BOHR:.5f} 1/A, 8 n e_sigma(0) {8*f0[0]*f0[4]:.6f}, Zeff {Ze:.5f}")
print("c1 Galerkin 1s 2s 3s 2p [1/A]:", *(f"{c/BOHR:.4f}" for c in np.r_[cS, cP]))
print(f"c1 formula s {c1f(0,Ze,a0,a1)/BOHR:.4f}, p {c1f(1,Ze,a0,a1)/BOHR:.4f} 1/A")
print("relative deviation 1s 2s 3s 2p:", *(f"{c:.1e}" for c in np.r_[devS, devP]))
print(f"-Z/a0 {-Z/a0/BOHR:.4f} 1/A, Kato -Z {-Z/BOHR:.4f} 1/A")
print(f"n'/n(0) {f0[1]/f0[0]/BOHR:.4f}, formula {kn/BOHR:.4f} 1/A")
assert np.all(devS < 1e-5) and devP < 1e-4
assert abs(cS[0]*a0/Z+1) > 3e-4
assert abs(f0[1]/f0[0]/kn-1) < 1e-5
Lm = 0.25/BOHR; mm = mats(1+0.5*np.exp(-r/Lm), -3/r, 0*r)
for l in (0, 1):
    sm = BSpline(t, solve(l, mm, 1)[1][:, 0], k); cm = float(sm(0., l+1)/((l+1)*sm(0., l)))
    cf = c1f(l, 3, 1.5, -0.5/Lm); assert abs(cm/cf-1) < 1e-3
    print(f"model Z=3, A=1+0.5exp(-r/0.25 A), l={l}: c1 {cm/BOHR:.4f}, formula {cf/BOHR:.4f} 1/A")
dz = 0.004; rz = 1e-14*np.exp(np.arange(16119)*dz/2); Zz = 50
gz = (rz, 2*cl**2/(2*cl**2+Zz/rz), 0*rz, -Zz/rz, dz); j9 = int(np.log(1e5)/dz)
ED = cl**2*(np.sqrt(1-(Zz/cl)**2)-1); Ez = 2*cl**2*ED/(2*cl**2+ED)
ez = level(gz, 0, Ez, 15., int(np.log(2e12)/dz), 'PQ'); assert abs(ez/Ez-1) < 1e-6
print(f"ZORA mass Z=50 1s: shooting {ez*HA:.2f} eV, exact {Ez*HA:.2f} eV")
def expo(g_, l, e):
    p, q = outward(g_, l, e, j9)[-1]; return 1+2*rz[2*j9]*q/(g_[1][2*j9]*p)
for l in (0, 1):
    sa, sb = expo(gz, l, Ez), np.sqrt(l*(l+1)+1-(Zz/cl)**2); assert abs(sa-sb) < 1e-4
    print(f"ZORA exponent of u, l={l}: {sa:.5f}, formula {sb:.5f}")
ga, gb = expo((rz, rz**.5, 0*rz, -1/rz, dz), 1, 0.)-1, (-1.5+np.sqrt(1.5**2+8))/2
assert abs(ga-gb) < 2e-4; print(f"A~r^0.5, l=1: exponent of R {ga:.4f}, formula {gb:.4f}")

# partial waves and pseudization
jo = jc+int(np.log((rc+1.6)/rc)/dx); rg, Ag, vg = r2[:2*jo+1:2], A2[:2*jo+1:2], v2[:2*jo+1:2]
Ac, dAc, vc = A2[2*jc], dA2[2*jc], v2[2*jc]
dvc = (v2[2*jc+1]-v2[2*jc-1])/(r2[2*jc+1]-r2[2*jc-1])
inner = lambda a, b: simpson((a*b*rg)[:jc+1], dx=dx)
rp = Poly([0, 1.]); quad = lambda val, sl: val+sl*(rp**2-rc**2)/(2*rc)
def match(l, vals):
    bs = [rp**(l+2*i) for i in range(len(vals))]
    c = np.linalg.solve([[b.deriv(d)(rc) for b in bs] for d in range(len(vals))], vals)
    return sum(ci*b for ci, b in zip(c, bs))
def wave(l, e, Rc=None):
    P, Q = outward(gr, l, e, jo).T
    sc = Rc*rc/P[jc] if Rc else 1/np.sqrt(inner(P, P)); P, Q = P*sc, Q*sc
    d = 2*Q/(Ag*rg); d2 = (8*(d[jc+1]-d[jc-1])-(d[jc+2]-d[jc-2]))/(12*dx*rc)
    return P, Q, match(l, [P[jc]/rc, d[jc], d2])
E = [eps[2], eps[2]+10/HA]; wv = [wave(0, E[0], abs(float(orb(rc)[2]))), wave(0, E[1])]
vt_ = quad(vc, dvc)
rchi = lambda l, e, R, At: e*rp**2*R+(rp**2*At*R.deriv()).deriv()/2-l*(l+1)/2*At*R-vt_*rp**2*R
integ = lambda p: p.integ()(rc)-p.integ()(0)
P, Q, Rt = wv[0]; flux = 2*Q[jc]/Ac; nrm = inner(P, P); S12 = inner(P, wv[1][0])
def logd(e):
    p, q = outward(gr, 0, e, jc)[-1]; return 1/rc+2*q/(Ac*p)
dL = (logd(E[0]+1e-4)-logd(E[0]-1e-4))/2e-4; dLf = -2*nrm/(Ac*P[jc]**2)
assert abs(dL/dLf-1) < 1e-5
print(f"rc {rc*BOHR:.2f} A: v_tau {Ac-1:.5f}, mass {1/Ac:.5f}, A' {dAc/BOHR:.5f} 1/A, v {vc*HA:.4f} eV")
print(f"3s at rc: u {P[jc]/BOHR**.5:.5f} A^-1/2, u'-u/r {flux/BOHR**1.5:.5f} A^-3/2, norm in rc {nrm:.5f}")
print(f"d(u'/u)/deps {dL/BOHR/HA:.6f}, formula {dLf/BOHR/HA:.6f}, with A=1 {dLf*Ac/BOHR/HA:.6f} 1/(A eV)")
print(f"eps1 {E[0]*HA:.4f} eV, eps2 {E[1]*HA:.4f} eV, S12 {S12:.5f}")
qx, qw = roots_legendre(1500); qx = rc*(qx+1)/2; qw = qw*rc/2
tf = lambda a: np.exp(-(a-rc)**2/0.125); dtf = lambda a: -2*(a-rc)/0.125*tf(a)
outer = simpson((((E[0]-vg)*tf(rg)*P*rg-dtf(rg)*rg*Q)*rg)[jc:], dx=dx)
for nm, jA, jS, ph, pw in (('jump', .1, 0, .5, 1), ('kink', 0, .5*BOHR, 0, 2), ('C1', 0, 0, .5, 3)):
    At = quad(Ac-jA, dAc-jS); G = rchi(0, E[0], Rt, At)
    weak = qw@(((E[0]-vt_(qx))*tf(qx)*Rt(qx)-At(qx)/2*dtf(qx)*Rt.deriv()(qx))*qx**2)+outer
    dl = (weak-qw@(tf(qx)*G(qx)))/rc; assert abs(dl-jA*flux/2) < 1e-6
    Dm = [[integ(wv[i][2]*rchi(0, E[j], wv[j][2], At))+E[j]*(S12-integ(rp**2*Rt*wv[1][2]))
           for j in (0, 1)] for i in (0, 1)]
    asy, asf = Dm[0][1]-Dm[1][0], (E[0]-E[1])*(At(rc)/Ac-1)*S12; assert abs(asy-asf) < 1e-6
    Fq = lambda q: (qw@(np.sin(q*qx)*G(qx)/qx)+(dl if jA else 0)*np.sin(q*rc))/q
    q1, q2 = (150+ph)*np.pi/rc, (300+ph)*np.pi/rc
    pe = np.log(abs(Fq(q1)/Fq(q2)))/np.log(q2/q1); assert abs(pe-pw) < 0.05
    print(f"{nm}: [A] {jA:.2f}, [A'] {jS/BOHR:.2f} 1/A, decay power {pe:.3f}")
    print(f"  delta weight {dl*HA*BOHR**.5:.5f}, formula {jA*flux/2*HA*BOHR**.5:.5f} eV A^1/2")
    print(f"  D12-D21 {asy*HA:.5f}, formula {asf*HA:.5f} eV")
    if not jA:
        assert abs(G(rc)/rc+jS*flux/2) < 2e-5
        print(f"  chi(rc-) {G(rc)/rc*HA/BOHR**.5:.5f}, formula {-jS*flux/2*HA/BOHR**.5:.5f} eV A^-1/2")
b1 = 0.2*BOHR; Al = quad(Ac, dAc)+b1*rp*(1-rp/rc)**2; Rp_ = wave(1, E[0])[2]
Gp, Ge = rchi(1, E[0], Rp_, Al), rchi(1, E[0], Rp_, quad(Ac, dAc))
assert abs(Gp.coef[2]-b1*Rp_.coef[1]/2) < 1e-12 and abs(Ge.coef[2]) < 1e-12
assert abs(rchi(0, E[0], Rt, Al).coef[3]-4*b1*Rt.coef[2]) < 1e-12
print(f"a1 {b1/BOHR:.2f} 1/A, p wave: chi/(c0 r) at 0 {Gp.coef[2]/Rp_.coef[1]*HA*BOHR:.4f} eV A")
for dep in (0.7, 1.3):
    lo = []
    for Ng in (400, 800):
        h = 2/BOHR/Ng; ri = (np.arange(Ng)+.5)*h; rf = np.arange(Ng+1)*h
        fa = (1-dep*np.exp(-(rf*BOHR/0.5)**2))*rf**2/(2*h*h)
        lo.append(eigh_tridiagonal((fa[1:]+fa[:-1])/ri**2, -fa[1:-1]/(ri[1:]*ri[:-1]),
                                   eigvals_only=True, select='i', select_range=(0, 0))[0])
    assert (abs(lo[1]/lo[0]-1) < 1e-2) if dep < 1 else (lo[0] < 0 and 3.5 < lo[1]/lo[0] < 4.5)
    print(f"A=1-{dep}exp(-(r/0.5 A)^2), 2 A box, 400/800 pts: {lo[0]*HA:.5g} / {lo[1]*HA:.5g} eV")

# v_tau from pseudized n and tau
fc = occ*np.array([1, 1, 0, 1]); h = 1e-4; r3 = rc+h*np.array([-1., 0, 1])
nc, dnc, tc = dens(r3, orb(r3), orb(r3, 1), fc); tP = tc-dnc**2/(8*nc); dtP = (tP[2]-tP[0])/(2*h)
d2n = (2*(orb(rc, 1)**2+orb(rc)*orb(rc, 2))@fc)/(4*np.pi); L1 = dnc[1]/nc[1]; L2 = d2n/nc[1]-L1**2
bC2 = match(0, [np.log(nc[1]), L1, L2]); bC1 = match(0, [np.log(nc[1]), L1])
dC1 = match(0, [np.log(tP[1]), dtP/tP[1]]); dC0 = Poly([np.log(tP[1])])
Rv = match(0, [float(orb(rc, i)[2]) for i in range(3)])
def pseudo(rr, b, d):
    n = Rv(rr)**2/(2*np.pi)+np.exp(b(rr)); dn = Rv(rr)*Rv.deriv()(rr)/np.pi+b.deriv()(rr)*np.exp(b(rr))
    return n, dn, Rv.deriv()(rr)**2/(4*np.pi)+np.exp(bC2(rr))*bC2.deriv()(rr)**2/8+np.exp(d(rr))
ae = raw(r3); sAE = (ae[5][2]-ae[5][0])/(2*h); n0, dn0, t0 = ae[0][1], ae[1][1], ae[2][1]
pm = 1+1e-5*np.array([1., -1]); one = np.ones(2)
va = xc(n0*one, dn0*one, t0*pm)[3]; ett = (va[0]-va[1])/(2e-5*t0)
va = xc(n0*one, dn0*np.sqrt(pm), t0*one)[3]; est = (va[0]-va[1])/(2e-5*dn0**2)
tu = 0.3*(3*np.pi**2)**(2/3)*n0**(5/3)
print(f"at rc: n {n0/BOHR**3:.5f}, core n {nc[1]/BOHR**3:.5f} A^-3")
print(f"at rc: tau {t0*HA/BOHR**3:.4f}, core tau {tc[1]*HA/BOHR**3:.4f} eV A^-3")
print(f"alpha(rc) {(t0-dn0**2/8/n0)/tu:.4f}, without core tau {(t0-tc[1]-dn0**2/8/n0)/tu:.4f}")
jn = nc[1]*(L2-bC1.deriv(2)(rc))
for nm, b, d, pred in (('n C2, tau C1', bC2, dC1, 0.), ('n C2, tau C0', bC2, dC0, ett*dtP),
                       ('n C1, tau C1', bC1, dC1, 2*est*dn0*jn)):
    vv = xc(*pseudo(r3, b, d))[3]; js = sAE-(vv[2]-vv[0])/(2*h)
    assert abs(vv[1]-(ae[5][1]-1)) < 1e-9 and abs(js-pred) < 1e-5+1e-4*abs(pred)
    print(f"{nm}: [v_tau'] {js/BOHR:.5f}, formula {pred/BOHR:.5f} 1/A")
rr = np.linspace(1e-6, rc, 400); pn = pseudo(rr, bC2, dC1); vv = xc(*pn)[3]
gap = pn[2]-pn[1]**2/(8*pn[0]); assert gap.min() > 0 and vv.min() > -1
v3 = xc(*pseudo(np.array([1e-6, .01, .02]), bC2, dC1))[3]; rat = (v3[2]-v3[1])/(v3[1]-v3[0])
assert abs(rat-3) < 0.05
print(f"pseudo v_tau(0) {vv[0]:.5f}, min {vv.min():.5f}, max {vv.max():.5f}")
print(f"increment ratio at origin {rat:.3f} (even 3, linear 1); min tau-tauW {gap.min()*HA/BOHR**3:.4f} eV A^-3")
print("verified")
```

Printed output:

```
Mg r2SCAN E spline -5443.483 eV, Gaussian -5443.481 eV
eps 1s 2s 3s 2p [eV]: -1266.4454 -82.7135 -4.8112 -48.1710
eps 3s Gaussian -4.8107 eV; with mass set to 1 -5.3956 eV
3s shooting: flux form -4.8112 eV, u form -4.8112 eV
2p shooting: flux form -48.1710 eV, u form -48.1710 eV
3s with the A'/2r term dropped -5.0111 eV
v_tau(0) 0.002645, a1 0.03237 1/A, 8 n e_sigma(0) -0.002562, Zeff 12.03074
c1 Galerkin 1s 2s 3s 2p [1/A]: -22.6748 -22.6748 -22.6748 -11.3454
c1 formula s -22.6748, p -11.3455 1/A
relative deviation 1s 2s 3s 2p: 1.7e-08 4.1e-08 4.1e-08 6.3e-06
-Z/a0 -22.6169 1/A, Kato -Z -22.6767 1/A
n'/n(0) -45.3497, formula -45.3497 1/A
model Z=3, A=1+0.5exp(-r/0.25 A), l=0: c1 -3.7795, formula -3.7795 1/A
model Z=3, A=1+0.5exp(-r/0.25 A), l=1: c1 -1.5564, formula -1.5564 1/A
ZORA mass Z=50 1s: shooting -36486.26 eV, exact -36486.26 eV
ZORA exponent of u, l=0: 0.93106, formula 0.93106
ZORA exponent of u, l=1: 1.69318, formula 1.69318
A~r^0.5, l=1: exponent of R 0.8508, formula 0.8508
rc 1.10 A: v_tau 0.05840, mass 0.94482, A' 0.85694 1/A, v -17.9163 eV
3s at rc: u 0.76608 A^-1/2, u'-u/r -0.25145 A^-3/2, norm in rc 0.18646
d(u'/u)/deps -0.078788, formula -0.078788, with A=1 -0.083390 1/(A eV)
eps1 -4.8112 eV, eps2 5.1888 eV, S12 0.43033
jump: [A] 0.10, [A'] 0.00 1/A, decay power 1.005
  delta weight -0.09580, formula -0.09580 eV A^1/2
  D12-D21 0.40658, formula 0.40658 eV
kink: [A] 0.00, [A'] 0.50 1/A, decay power 2.003
  delta weight -0.00000, formula -0.00000 eV A^1/2
  D12-D21 -0.00000, formula -0.00000 eV
  chi(rc-) 0.47900, formula 0.47900 eV A^-1/2
C1: [A] 0.00, [A'] 0.00 1/A, decay power 3.000
  delta weight -0.00000, formula -0.00000 eV A^1/2
  D12-D21 -0.00000, formula -0.00000 eV
  chi(rc-) -0.00000, formula -0.00000 eV A^-1/2
a1 0.20 1/A, p wave: chi/(c0 r) at 0 0.7620 eV A
A=1-0.7exp(-(r/0.5 A)^2), 2 A box, 400/800 pts: 9.2928 / 9.3042 eV
A=1-1.3exp(-(r/0.5 A)^2), 2 A box, 400/800 pts: -2.21e+05 / -8.845e+05 eV
at rc: n 0.09049, core n 0.01330 A^-3
at rc: tau 1.0202, core tau 0.9885 eV A^-3
alpha(rc) 1.8527, without core tau -0.6244
n C2, tau C1: [v_tau'] -0.00000, formula 0.00000 1/A
n C2, tau C0: [v_tau'] 0.11921, formula 0.11921 1/A
n C1, tau C1: [v_tau'] -0.08264, formula -0.08264 1/A
pseudo v_tau(0) 0.01725, min 0.00903, max 0.06230
increment ratio at origin 3.000 (even 3, linear 1); min tau-tauW 0.7394 eV A^-3
verified
```
